# Compensation and impurity-limited mobility at fixed electron density

## Problem

An n-type semiconductor contains singly charged donors, density $N_D$, and singly charged acceptors, density $N_A<N_D$. All are ionized, and holes are negligible. Define the compensation ratio $K=N_A/N_D$.

(a) Two samples have the same free-electron density $n$ and the same temperature $T$. One is uncompensated and the other has $K=1/2$. Ions scatter electrons in the Born approximation, and their fields are screened by free electrons alone. Show that the impurity-limited mobility of the compensated sample is three times smaller.

(b) Evaluate both mobilities for a lightly doped GaN drift layer, as in a vertical power device, with the rough parameters $m=0.2\,m_0$, $\varepsilon=9$, $n=10^{16}\ \mathrm{cm^{-3}}$ and $T=300$ K. Judge how far the factor of three can be trusted there.

Take the ions to be placed independently and at random, and the electrons to be nondegenerate with an isotropic mass $m$. Neglect collisions between electrons, except where their effect is discussed in (b). Gaussian units are used, $e>0$ is the elementary charge, and $k$ without a subscript is a wave number.

## Hints

1. Write one equation for the net charge and another for the number of scatterers. The acceptors enter them with different signs.
2. Ask which densities can respond when the electrostatic potential changes slightly.
3. How does the Born scattering probability depend on the sign of an ion's charge? What happens to interference between ions at random positions?
4. Follow the ion density through the energy average. There is no need to approximate the integral.

## Solution to (a)

### Counting the ions

Neutrality requires $n+N_A=N_D$. With $N_A=KN_D$,

$$n=(1-K)N_D,\qquad N_D=\frac{n}{1-K},\qquad N_A=\frac{Kn}{1-K}.$$

The density of charged scatterers is the sum

$$N_I=N_D+N_A=n\,\frac{1+K}{1-K}.$$

For $K=1/2$ this gives $N_D=2n$, $N_A=n$ and $N_I=3n$. The uncompensated sample has $N_I=N_D=n$. To keep $n$ fixed, each added acceptor needs an added donor to supply the electron it captures, so two scatterers arrive together.

It remains to show that each ion scatters equally strongly in both samples.

### Screening

Let $\phi(\mathbf r)$ be the potential around an ion of charge $Ze$, with $Z=+1$ for a donor and $Z=-1$ for an acceptor. An electron has potential energy $-e\phi$, so the nondegenerate electron density becomes

$$n\,e^{e\phi/k_BT}\simeq n+\frac{ne\phi}{k_BT}.$$

The added electrons carry charge density $-ne^2\phi/k_BT$. Poisson's equation is therefore

$$\nabla^2\phi=-\frac{4\pi}{\varepsilon}\left[Ze\,\delta(\mathbf r)-\frac{ne^2\phi}{k_BT}\right],$$

or

$$\nabla^2\phi-\frac{\phi}{\lambda^2}=-\frac{4\pi Ze}{\varepsilon}\delta(\mathbf r),\qquad \frac1{\lambda^2}=\frac{4\pi e^2n}{\varepsilon k_BT}.$$

The screening length $\lambda$ depends on $n$ and $T$, which are the same in both samples. Ions that are fixed in place and fully ionized cannot change their charge when $\phi$ changes, so they add nothing to the screening.

In Fourier space $\nabla^2\to-q^2$. Multiplying the transformed potential by $-e$ gives the electron's potential energy $ZV_q$, with

$$V_q=-\frac{4\pi e^2}{\varepsilon(q^2+\lambda^{-2})}.$$

### From one ion to many

An electron scatters from $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q$ in a volume $\Omega$. An ion at $\mathbf R_j$ contributes a phase, so the matrix element is

$$M=\frac{V_q}{\Omega}\sum_j Z_je^{-i\mathbf q\cdot\mathbf R_j}.$$

The Born probability contains its squared modulus:

$$|M|^2=\frac{V_q^2}{\Omega^2}\left[\sum_jZ_j^2+\sum_{i\ne j}Z_iZ_je^{-i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}\right].$$

For independent, uniformly distributed positions the second sum averages to zero when $\mathbf q\ne0$. In the first, $Z_j^2=1$ for both kinds of ion, so the average is $V_q^2N_I/\Omega$. Donors and acceptors do not cancel.

The random placement matters. Consider 20 donors and 10 acceptors in a cube of side $\ell$, with $\mathbf q=(2\pi/\ell)(1,2,1)$. Averaging the squared sum over 40,000 random arrangements, and dividing by the result for 10 donors alone, gives 3.01. If each acceptor instead sits beside a donor, with Gaussian displacements of $0.01\,\ell$ along each axis, the sampled ratio is 1.03; the exact average, $1+2\left(1-e^{-q^2\sigma^2/2}\right)$ with $\sigma=0.01\,\ell$, is 1.02. A tight pair looks nearly neutral to such a long wave, and the threefold increase is lost.

### The momentum relaxation rate

Scattering is elastic, so $k'=k$. In a weak field along $z$, the change of the distribution has the form $f_1=v_zg(E)$. After averaging over the azimuth, scattering through $\theta$ multiplies $v_z$ by $\cos\theta$. Each collision thus removes a fraction $1-\cos\theta$ of $f_1$, and the golden rule gives

$$\frac1\tau=\frac{2\pi}{\hbar}N_I\int\frac{d^3k'}{(2\pi)^3}V_q^2(1-\cos\theta)\,\delta(E'-E).$$

Spin is conserved, so there is no spin factor. The radial integral is $\int k'^2\,\delta(E'-E)\,dk'=mk/\hbar^2$, and the azimuth gives $2\pi$. With $t=1-\cos\theta$,

$$\frac1\tau=\frac{N_Imk}{2\pi\hbar^3}\int_0^2t\,V_q^2\,dt.$$

Since $q^2=2k^2(1-\cos\theta)=2k^2t$, define $b=4k^2\lambda^2$ and write

$$q^2+\lambda^{-2}=2k^2\left(t+\frac2b\right),\qquad V_q^2=\frac{4\pi^2e^4}{\varepsilon^2k^4(t+2/b)^2}.$$

To do the integral, set $s=2/b$ and split $t=(t+s)-s$:

$$\int_0^2\frac{t\,dt}{(t+s)^2}=\ln\frac{2+s}{s}+\frac{s}{2+s}-1=\ln(1+b)-\frac{b}{1+b}\equiv L(b).$$

Hence

$$\frac1\tau=\frac{2\pi N_Ie^4m}{\varepsilon^2\hbar^3k^3}\,L(b).$$

At fixed $n$ and $T$, $b$ is the same function of energy in both samples. The two rates differ by the factor $N_I$ alone.

### The mobility

Let the force be $F$ along $z$. The steady linearized Boltzmann equation is

$$\frac Fm\frac{\partial f_0}{\partial v_z}=-\frac{f_1}{\tau}.$$

For $f_0\propto e^{-mv^2/2k_BT}$ the derivative is $-(mv_z/k_BT)f_0$, so $f_1=\tau Fv_zf_0/k_BT$. The mean velocity is then

$$\langle v_z\rangle=\frac{F}{k_BT}\langle\tau v_z^2\rangle_0=\frac{F}{3k_BT}\langle\tau v^2\rangle_0=\frac{2F}{3m}\langle x\tau\rangle_0,$$

where $x=E/k_BT$ and $v^2=2xk_BT/m$. In equilibrium $x$ has the normalized distribution $x^{1/2}e^{-x}/\Gamma(3/2)$. Using $\Gamma(5/2)=\tfrac32\Gamma(3/2)$ and dividing the speed by the field $|F|/e$,

$$\mu_I=\frac em\,\frac1{\Gamma(5/2)}\int_0^\infty\tau(x)\,x^{3/2}e^{-x}\,dx.$$

At every energy $\tau\propto1/N_I$, with all other factors unchanged. The density comes out of the integral, and

$$\boxed{\frac{\mu_I(n,K)}{\mu_I(n,0)}=\frac{1-K}{1+K}},\qquad \frac{\mu_I(n,\tfrac12)}{\mu_I(n,0)}=\frac13.$$

The logarithm in $L$ was not replaced by a constant, so within the stated model the ratio is exact.

For small $K$ the ratio is approximately $1-2K$. As $K\to1$ it tends to zero, because holding $n$ fixed then demands ever more ions. The assumption of independent weak scatterers must fail before that limit.

## Solution to (b)

### The two mobilities

The screening length is $\lambda=35.9$ nm. As a typical energy take $3k_BT$, where the weight $x^3e^{-x}$ peaks; this is the mobility integrand if the slow variation of $L$ is ignored. There $k=0.638\ \mathrm{nm^{-1}}$, so

$$b=4(0.6381\times35.86)^2\simeq2094,\qquad L\simeq\ln2095-1\simeq6.65.$$

The effective Bohr radius $a=\varepsilon\hbar^2/(me^2)=2.38$ nm puts the rate in a convenient form. Substituting $e^2/\varepsilon=\hbar^2/(ma)$,

$$\frac1\tau=\frac{2\pi N_I\hbar L}{ma^2k^3}.$$

With $\hbar/m=5.79\ \mathrm{cm^2/s}$ and $N_I=10^{16}\ \mathrm{cm^{-3}}$,

$$\frac1\tau=\frac{2\pi(10^{16})(5.79)(6.65)}{(2.38\times10^{-7})^2(6.38\times10^6)^3}\ \mathrm{s^{-1}}\simeq1.6\times10^{11}\ \mathrm{s^{-1}},$$

or $\tau\simeq6.1$ ps. In the compensated sample $N_I=3\times10^{16}\ \mathrm{cm^{-3}}$ and $\tau\simeq2.0$ ps.

With collisions between electrons neglected, the full energy average gives $\mu_I=4.58\times10^4\ \mathrm{cm^2/Vs}$ without compensation and $1.53\times10^4\ \mathrm{cm^2/Vs}$ with it. At 450 K, with $n$ held fixed, the values are $7.50\times10^4$ and $2.50\times10^4\ \mathrm{cm^2/Vs}$. Faster electrons are deflected less, but the Born ratio stays at three.

### How good is the Born approximation?

The strength of the Coulomb field relative to the kinetic energy is measured by $1/(ka)$. At $3k_BT$, $ka=1.52$, so this parameter is about 0.66, which is not small. The sign of the ion then matters.

Solving the radial Schrödinger equation for the same screened potential gives momentum-transfer cross sections of 0.93 times the Born value for a donor and 0.85 times for an acceptor. With $N_D=2n$ and $N_A=n$, the scattering ratio at this energy is

$$\frac{2\sigma_D+\sigma_A}{\sigma_D}=2+\frac{\sigma_A}{\sigma_D}=2+\frac{0.850}{0.928}\simeq2.92.$$

The energy-averaged mobility falls by a factor of 2.91. The mobilities themselves lie 8% (uncompensated) and 11% (compensated) above their Born values, so the ratio is less affected than either mobility.

The same method was tested at weak coupling, $1/(ka)=0.002$ and $k\lambda=5$. It gave a ratio of 3.007, within the 1% allowed for that test. The excess over three is numerical error. The converged ratio there is 2.999, just below three, because the donor again scatters slightly more than the acceptor.

### Do the ions act separately?

In the compensated sample a sphere of radius $\lambda$ contains on average

$$\frac{4\pi}{3}\lambda^3N_I\simeq5.8$$

ions. The screened fields overlap strongly. Random positions remove interference on average in the Born approximation, but they do not make each collision an isolated event.

A rough alternative shows how sensitive the result is. Drop the screening and ignore collisions with impact parameters beyond half the mean ion spacing, $R=\tfrac12N_I^{-1/3}$. For Coulomb scattering the classical impact parameter is $\cot(\theta/2)/(k^2a)$, so the smallest angle obeys $\cot(\theta_{\min}/2)=k^2aR$. The angular integral becomes

$$\int_{t_{\min}}^2\frac{dt}{t}=\ln\frac{1}{\sin^2(\theta_{\min}/2)}=\ln\left[1+(k^2aR)^2\right].$$

This replaces $L$. It decreases as $N_I$ grows, because the ions crowd together and the cutoff moves inward. The mobility reduction is then 2.64 instead of 3. The comparison is between two models, not a bound on the error.

### Ionization, degeneracy and linear screening

For a donor depth $E_d$ and twofold spin degeneracy, the number of neutral donors per ionized donor is

$$\nu=\frac{2n}{N_c}e^{E_d/k_BT},$$

where $N_c=2.24\times10^{18}\ \mathrm{cm^{-3}}$ is the effective density of states. A rough depth of 20 meV gives $\nu=0.019$. Neutrality now reads $n=N_D[1/(1+\nu)-K]$, so the ion density becomes

$$\frac{N_I}{n}=\frac{1+K(1+\nu)}{1-K(1+\nu)}\simeq3.08.$$

A potential $\phi$ changes $\nu$ by the fraction $e\phi/k_BT$. This changes the ionized donor density $N_D^+=N_D/(1+\nu)$, which adds $N_D^+\nu/(1+\nu)$ to the density that screens. There are more donors in the compensated sample, so the added screening is larger there. With it, the reduction factor is 3.07 at the same $n$. The hydrogenic depth for the same $m$ and $\varepsilon$, $e^2/(2\varepsilon a)\simeq34$ meV, would give $\nu=0.033$ and a factor of 3.12. These values leave out scattering by the neutral donors, whose effect depends on an uncertain cross section. At 20 meV, the low-energy form $\sigma=20a/k$, used here beyond its range of small $ka$, lowers the factor to 3.02, while Born scattering from a static hydrogenic donor leaves it at 3.07.

Degeneracy changes $1/\lambda^2$ by only $-0.16\%$. A less certain step is the linearization of $e^{e\phi/k_BT}$. From $\lambda$ and $n$,

$$\frac{e^2}{\varepsilon k_BT}=\frac1{4\pi n\lambda^2}\simeq6.2\ \mathrm{nm},\qquad \frac{e|\phi|}{k_BT}=\frac{6.2\ \mathrm{nm}}{r}e^{-r/\lambda}.$$

Near a donor, the linear form gives only a little more than half of the classical added density at 5 nm, and about four fifths of it at 10 nm. The thermal wavelength of the electrons is also about 10 nm, so at these distances the local exponential is itself only a rough guide. The effect on the mobility has not been calculated.

### Comparison with a real drift layer

Changing one assumption at a time moved the reduction factor from 3 to 2.91, 2.64 or 3.07. Collisions between electrons matter more. They conserve the total momentum, but they pass it from fast electrons, which ions seldom deflect, to slow ones, which ions deflect often. With ions as the only other scatterers, an estimate based on small-angle electron-electron collisions lowers the uncompensated mobility by about a third. The compensated mobility falls less, because ions are more numerous there, and the reduction factor becomes about 2.5. Three is therefore the factor for the Born scattering rate, while the impurity-limited mobility itself may fall by noticeably less.

The electron density is in the range used for GaN drift layers, and carbon is a real source of compensating acceptors. A ratio of one half is heavy compensation for a layer meant to conduct well. The calculated impurity-limited mobilities are far above the total room-temperature electron mobility of good GaN, which is roughly $10^3\ \mathrm{cm^2/Vs}$. Lattice vibrations therefore limit the real layer much more than these ions do; the second variation estimates the consequence. Charged dislocations and correlations between ion positions are not included in the estimates.

## Variation 1: fixed donor density

**Question.** Acceptors are added to a sample whose donor density stays at $N_D=n_0$. By what factor does the Born mobility fall when $K=1/2$?

**Solution.** The electron density is now $n=n_0/2$, and the ion density is $N_I=3n_0/2$. Counting ions alone would give a factor of 1.5. However, $\lambda^2\propto1/n$ doubles, and so does $b$. At $3k_BT$, for $n_0=10^{16}\ \mathrm{cm^{-3}}$,

$$\frac{L(2b)}{L(b)}\simeq\frac{\ln4189-1}{6.65}\simeq1.10,\qquad 1.5\times1.10\simeq1.65.$$

The full energy average gives 1.655. Weaker screening adds about 10% to the scattering per ion. Here the logarithm does not cancel, so the result depends on temperature and density, unlike the ratio at fixed $n$.

## Variation 2: adding lattice scattering

**Question.** Suppose lattice scattering alone would give $1500\ \mathrm{cm^2/Vs}$, a rough value for GaN at 300 K. How much does the total mobility fall at fixed $n$ when $K$ rises from 0 to $1/2$?

**Solution.** Matthiessen's rule adds inverse mobilities:

$$\mu_0=\left(\frac1{1500}+\frac1{45760}\right)^{-1}\simeq1452,\qquad \mu_{1/2}=\left(\frac1{1500}+\frac1{15250}\right)^{-1}\simeq1366,$$

both in $\mathrm{cm^2/Vs}$. The reduction factor is 1.06.

A better treatment adds the rates at each energy before averaging. With an energy-independent lattice time $\tau_L$, the mobilities are 1402 and $1265\ \mathrm{cm^2/Vs}$, a factor of 1.11. Both lie below Matthiessen's values, for a general reason. The combined time $\tau_L\tau_I/(\tau_L+\tau_I)$ is a concave function of $\tau_I$, so its average cannot exceed its value at the average $\tau_I$.

This also affects how the threefold change would appear in total mobilities. Subtracting $1/1500$ from the two inverse totals gives

$$\frac{1/1265-1/1500}{1/1402-1/1500}\simeq2.7,$$

although the impurity scattering rate has tripled at every energy. Both 1.11 and 2.7 depend on the constant $\tau_L$. Lattice times proportional to $E^{-1/2}$ or $E^{1/2}$, scaled to the same lattice mobility, would give about 1.16 or 1.08 for the total reduction, and about 2.2 or 2.9 for the subtracted ratio. Even these are simplifications, since polar optical phonons in GaN exchange energy with the electrons.

At a field of 100 V/cm the uncompensated drift speed in this model is about 0.5% of the thermal speed, consistent with a small change of the distribution. The numerical output lists the main calculated values, but not every estimate quoted above.

## Computed results

```
Effective mass: 0.2 m0
Dielectric constant: 9
Temperature: 300 K
Thermal energy kT: 25.85 meV
Free-electron density n: 1e+16 cm^-3
Compensation ratio K: 0.5
Donor density N_D: 2e+16 cm^-3
Acceptor density N_A: 1e+16 cm^-3
Ion density N_I: 3e+16 cm^-3
Screening length: 35.86 nm
Effective Bohr radius a: 2.381 nm
Wave number at 3kT: 0.6381 nm^-1
b at 3kT: 2094
L(b) at 3kT: 6.648
Born time at 3kT, uncompensated: 6.093 ps
Born time at 3kT, compensated: 2.031 ps
Born mobility, uncompensated: 4.576e+04 cm^2/Vs
Born mobility, compensated: 1.525e+04 cm^2/Vs
Born reduction factor: 3.000000
Sampled scattering ratio, random ions: 3.01
Sampled scattering ratio, tight pairs: 1.026
Weak-coupling partial-wave factor: 3.0072
Reduction factor at fixed donor density: 1.655
k a at 3kT: 1.519
Donor cross section / Born at 3kT: 0.9284
Acceptor cross section / Born at 3kT: 0.8501
Phase-shift mobility, uncompensated: 4.933e+04 cm^2/Vs
Phase-shift mobility, compensated: 1.693e+04 cm^2/Vs
Phase-shift reduction factor: 2.914
Ions in screening sphere, compensated: 5.794
Reduction factor, half-spacing cutoff: 2.639
Donor depth: 20 meV
Neutral donors per ionized donor: 0.01932
Reduction factor, incomplete ionization: 3.07
Effective density of states N_c: 2.244e+18 cm^-3
Degeneracy change of 1/lambda^2: -0.157 %
Lattice mobility: 1500 cm^2/Vs
Total mobility, uncompensated: 1402 cm^2/Vs
Total mobility, compensated: 1265 cm^2/Vs
Total reduction factor: 1.108
Matthiessen mobility, uncompensated: 1452 cm^2/Vs
Matthiessen mobility, compensated: 1366 cm^2/Vs
Born mobility at 450 K, uncompensated: 7.502e+04 cm^2/Vs
Born mobility at 450 K, compensated: 2.501e+04 cm^2/Vs
Drift / thermal speed at 100 V/cm: 0.005368
```
